# From the Boltzmann equation to the Euler equations: the Hilbert expansion in six problems

**Conventions.** The distribution $f(\mathbf x,\mathbf c,t)$ is the number of molecules per volume and per velocity-space volume. The gas is a model of identical hard spheres of mass $m$ and diameter $d$ with translational energy only and no body force. The bulk velocity is $\mathbf u$, the peculiar velocity is $\mathbf C=\mathbf c-\mathbf u$, the mass density is $\rho=nm$, and repeated indices $i,j$ are summed. The streaming operator is

$$D=\partial_t+c_i\partial_i .$$

With a star for the collision partner and a prime for values after the collision, the collision operator in symmetric bilinear form is

$$J(g,h)=\tfrac12\int\!\!\int\left(g'h'_*+h'g'_*-gh_*-hg_*\right)B\,d\omega\,d\mathbf c_* ,\qquad B>0 .$$

The Boltzmann equation is $Df=J(f,f)$.

**Premises.** The fields are smooth and vary over a length $L$ and a time $L/\bar v$, where $\bar v=\sqrt{8k_BT/(\pi m)}$ is the mean thermal speed. The region considered excludes layers at walls and the initial relaxation of $f$, and all velocity integrals converge.

## Problem 1. Find the small parameter

Show that the ratio of streaming to collisions is the Knudsen number, and sort the Boltzmann equation by orders.

**Solution.** The mean free path of hard spheres in equilibrium is

$$\lambda=\frac{1}{\sqrt2\,\pi d^2 n}.$$

Measure length in $L$, velocity in $\bar v$, time in $L/\bar v$ and $f$ in $n/\bar v^3$. Streaming then carries the factor $\bar v/L$. The collision term carries $nd^2\bar v$, which is $\bar v/\lambda$ times a pure number. Dividing by $\bar v/L$ gives

$$Df=\frac1\varepsilon J(f,f),\qquad \varepsilon=\mathrm{Kn}=\frac{\lambda}{L},$$

in scaled variables. From here on the symbols are dimensional again, and $\varepsilon$ is a marker that is set to 1 at the end. Each power of the marker stands for one factor of Kn.

Insert $f=f_0+\varepsilon f_1+\varepsilon^2f_2+\dots$ and collect equal powers:

$$\varepsilon^{-1}:\quad J(f_0,f_0)=0,$$

$$\varepsilon^{0}:\quad 2J(f_0,f_1)=Df_0,$$

$$\varepsilon^{N-1}:\quad 2J(f_0,f_N)=Df_{N-1}-\sum_{q=1}^{N-1}J(f_q,f_{N-q}),\qquad N\ge2 .$$

The first equation is nonlinear in $f_0$. Each later one is linear in its newest unknown.

## Problem 2. The leading order is a local Maxwellian

Solve $J(f_0,f_0)=0$ for positive $f_0$.

**Solution.** Exchanging the two partners, and exchanging the states before and after the collision, leaves the collision measure unchanged. For any test function $\psi(\mathbf c)$ this gives

$$\int\psi J(g,h)\,d\mathbf c=\tfrac18\int\!\!\int\!\!\int(\psi+\psi_*-\psi'-\psi'_*)(g'h'_*+h'g'_*-gh_*-hg_*)B\,d\omega\,d\mathbf c_*d\mathbf c. \tag{1}$$

Set $g=h=f_0$ and $\psi=\ln f_0$:

$$\int \ln f_0\,J(f_0,f_0)\,d\mathbf c=-\tfrac14\int\!\!\int\!\!\int (f_0'f'_{0*}-f_0f_{0*})\ln\frac{f_0'f'_{0*}}{f_0f_{0*}}\,B\,d\omega\,d\mathbf c_*d\mathbf c .$$

The product $(a-b)\ln(a/b)$ is positive unless $a=b$. Since the left side is zero, $f_0'f'_{0*}=f_0f_{0*}$ in every collision, so $\ln f_0$ is a collision invariant. By the Boltzmann–Gronwall theorem, a continuous collision invariant is a linear combination of $1$, $\mathbf c$ and $c^2$:

$$\ln f_0=a+\mathbf b\cdot\mathbf c-\beta c^2,\qquad \beta>0,$$

where $\beta>0$ makes the density finite. Complete the square and define $\mathbf u_0=\mathbf b/(2\beta)$ and $k_BT_0=m/(2\beta)$. Integration over velocity gives $n_0=(\pi/\beta)^{3/2}\exp[a+b^2/(4\beta)]$, hence

$$f_0=n_0\left(\frac{m}{2\pi k_BT_0}\right)^{3/2}\exp\left(-\frac{m|\mathbf c-\mathbf u_0|^2}{2k_BT_0}\right).$$

The collision operator acts on velocity alone, so $n_0$, $\mathbf u_0$ and $T_0$ may still depend on $\mathbf x$ and $t$. This order does not say how.

## Problem 3. When does the next order have a solution?

Find the condition on $f_0$ under which $2J(f_0,f_1)=Df_0$ can be solved for $f_1$.

**Solution.** Write $f_1=f_0\varphi$ and define

$$\mathcal L\varphi=\frac{2J(f_0,f_0\varphi)}{f_0},\qquad \langle\varphi,\chi\rangle=\int f_0\,\varphi\chi\,d\mathbf c .$$

The equation becomes $\mathcal L\varphi=Df_0/f_0$. Because $f_0'f'_{0*}=f_0f_{0*}$, equation (1) gives

$$\langle\chi,\mathcal L\varphi\rangle=-\tfrac14\int\!\!\int\!\!\int f_0f_{0*}\,\Delta\chi\,\Delta\varphi\,B\,d\omega\,d\mathbf c_*d\mathbf c,\qquad \Delta\varphi=\varphi'+\varphi'_*-\varphi-\varphi_* .$$

Two facts follow.

- The expression is symmetric in $\chi$ and $\varphi$.
- If $\mathcal L\varphi=0$, then $\langle\varphi,\mathcal L\varphi\rangle=0$ forces $\Delta\varphi=0$. The null space is therefore spanned by the five invariants $1,\mathbf c,c^2$.

For hard spheres, $\mathcal L$ is self-adjoint and is the sum of a multiplication by a negative function bounded away from zero and a compact operator (theorem of Hilbert and Grad). The Fredholm alternative then applies: a solution exists if and only if the source is orthogonal to the null space. With the weight $f_0$ in the inner product, the condition reads

$$\int\psi\,Df_0\,d\mathbf c=0,\qquad \psi=m,\; m\mathbf c,\;\tfrac12mc^2. \tag{2}$$

These are five equations for the five fields in $n_0,\mathbf u_0,T_0$.

## Problem 4. The solvability condition is the Euler system

Evaluate (2), dropping the index 0 within this problem.

**Solution.** Since $\mathbf x$, $\mathbf c$ and $t$ are independent variables, (2) is $\partial_t\int\psi f\,d\mathbf c+\partial_i\int c_i\psi f\,d\mathbf c=0$. Averages over the Maxwellian are

$$\langle C_i\rangle=0,\qquad \langle C_iC_j\rangle=\frac{k_BT}{m}\delta_{ij},\qquad \langle C^2C_i\rangle=0 .$$

Put $\mathbf c=\mathbf u+\mathbf C$ into each moment and define $p=nk_BT$.

| $\psi$ | density | flux in direction $i$ |
|---|---|---|
| $m$ | $\rho$ | $\rho u_i$ |
| $mc_j$ | $\rho u_j$ | $\rho u_iu_j+p\,\delta_{ij}$ |
| $\tfrac12mc^2$ | $\tfrac12\rho u^2+\tfrac32p$ | $u_i(\tfrac12\rho u^2+\tfrac52p)$ |

The result is

$$\partial_t\rho+\partial_i(\rho u_i)=0,$$

$$\partial_t(\rho u_j)+\partial_i(\rho u_iu_j)+\partial_jp=0,$$

$$\partial_t\left(\tfrac12\rho u^2+\tfrac32p\right)+\partial_i\left[u_i\left(\tfrac12\rho u^2+\tfrac52p\right)\right]=0,\qquad p=nk_BT .$$

These are the Euler equations. The Maxwellian has an isotropic pressure and no heat flux, so no viscosity and no heat conduction appear. With $d/dt=\partial_t+u_i\partial_i$, subtracting the kinetic-energy balance gives the equivalent form

$$\frac{d\ln n}{dt}=-\nabla\cdot\mathbf u,\qquad \rho\frac{d\mathbf u}{dt}=-\nabla p,\qquad \frac{d\ln T}{dt}=-\tfrac23\nabla\cdot\mathbf u. \tag{3}$$

It follows that $p\,n^{-5/3}$ is constant along the path of a gas element.

## Problem 5. What do the higher orders give?

Derive the equations for the corrections to density, momentum and energy at order $N\ge1$. Then compute the source at $N=1$ for a simplified collision term.

**Solution, part a: structure.** Let $W=(\rho,\rho\mathbf u,E)$ be the conserved densities, with $E=\tfrac12\rho u^2+\tfrac32p$, and let $F_i(W)$ be the Euler fluxes in the table. Write $W_N=\int\psi f_N\,d\mathbf c$ for the corrections.

The equation for $f_N$ fixes it up to a term $f_0\times$(invariants). Split $f_N=h_N+g_N$, where $g_N$ has zero moments with all $\psi$, and

$$h_N=\sum_a\left.\frac{\partial f_{\rm M}}{\partial W_a}\right|_{W_0}W_{N,a}.$$

Here $f_{\rm M}(W)$ is the Maxwellian with densities $W$. Its logarithm is linear in the invariants, so $h_N$ has the required form $f_0\times$(invariants). The part $g_N$ is determined by $f_0,\dots,f_{N-1}$.

By (1), every $J(f_q,f_r)$ has zero moments with $\psi$. The solvability condition for $f_{N+1}$ is therefore $\int\psi Df_N\,d\mathbf c=0$, or

$$\partial_tW_N+\partial_i\left[F_i'(W_0)\,W_N\right]=-\partial_i\int c_i\,\psi\,g_N\,d\mathbf c. \tag{4}$$

The left side is the Euler system linearised about $W_0$. The right side is known from lower orders. The same operator returns at every order $N\ge1$, and no second derivative of the unknown $W_N$ appears. The Navier–Stokes equations, whose viscous term contains second derivatives of the unknown velocity itself, are thus not the equation of any order.

**Part b: an explicit source.** Replace the hard-sphere collision term by the relaxation model $\nu(f_{\rm M}-f)$, where $f_{\rm M}$ has the same conserved densities as $f$. It conserves mass, momentum and energy, and its leading order is again $f_0=f_{\rm M}(W_0)$. The next order reads $Df_0=\nu(h_1-f_1)$, so

$$g_1=-\frac1\nu Df_0 .$$

Differentiate $\ln f_0$ and remove the time derivatives with (3). All fields on the right are those of order 0:

$$g_1=-\frac{f_0}{\nu}\left[\left(\frac{mC^2}{2k_BT}-\frac52\right)C_i\,\partial_i\ln T+\frac{m}{k_BT}\left(C_iC_j-\tfrac13C^2\delta_{ij}\right)\partial_iu_j\right].$$

Its stress and heat flux follow from Gaussian moments:

$$m\int C_iC_jg_1\,d\mathbf c=-\mu\left(\partial_iu_j+\partial_ju_i-\tfrac23\delta_{ij}\nabla\cdot\mathbf u\right),\qquad \mu=\frac p\nu,$$

$$\int\tfrac12mC^2\,\mathbf C\,g_1\,d\mathbf c=-\kappa\nabla T,\qquad \kappa=\frac52\,\frac{k_B}{m}\,\frac p\nu .$$

These have the Navier–Stokes form, but they contain the Euler fields $\mathbf u_0$ and $T_0$. In (4) they act as a prescribed force and heat source on the first correction.

## Problem 6. N₂ at 100 Pa in a 10 cm duct

A duct of width $L=$ 10 cm in a vacuum process tool holds N₂ at 100 Pa and 300 K, with molecular mass 28.0 amu. Treat it as a model gas with translational modes only and an assumed collision diameter of 0.4 nm.

1. Find the Knudsen number.
2. Find the sound speed of the Euler limit and the time for sound to cross the duct.
3. A transverse velocity profile $u_y=U\sin(Kx)$ with $K=\pi/L$ spans the duct. Find its first Hilbert correction and compare it with the Navier–Stokes solution after 2 ms and after 200 ms. Use the relaxation model with $\nu=\bar v/\lambda$ as an assumed collision frequency, keep terms linear in $U$, and continue the profile periodically so that no wall collisions enter.

**Solution, part 1.** From $p=nk_BT$ the density is $n=$ 2.41 × 10²² m⁻³. The formula of Problem 1 gives $\lambda=$ 58.3 µm, so

Kn = 5.83 × 10⁻⁴.

**Part 2.** Start from a uniform gas at rest and disturb it slightly at constant $p\,n^{-5/3}$. Then $\delta p=\tfrac53k_BT\,\delta n$. Combining the linearised continuity and momentum equations gives a wave equation with speed

$$a=\sqrt{\frac{5k_BT}{3m}} .$$

For the model gas $a=$ 385 m/s, and the crossing time $L/a$ is 0.260 ms.

**Part 3.** Take $n_0$ and $T_0$ uniform. The profile $u_0=U\sin(Kx)$ has no divergence and does not vary along $y$, so the Euler equations leave it unchanged in time. At the next order, the $y$-momentum part of (4), linear in $U$, is

$$\rho_0\,\partial_tu_1=\mu\,\partial_x^2u_0=-\mu K^2u_0 .$$

With $u_1=0$ at $t=0$,

$$u_1=-\Gamma t\,u_0,\qquad \Gamma=\frac{\mu K^2}{\rho_0}.$$

Inserting $\mu=p\lambda/\bar v$ and $K=\pi/L$ displays the order of the correction:

$$\frac{u_1}{u_0}=-\frac{\pi^3}{8}\,\mathrm{Kn}\,\frac{\bar v\,t}{L}.$$

It is proportional to Kn, as a first-order term must be, but it also grows linearly in time. The Navier–Stokes equation places the full velocity in the viscous term, $\rho_0\partial_tu=\mu\,\partial_x^2u$, and gives $u=u_0e^{-\Gamma t}$. The Hilbert result is the beginning of its power series in $\Gamma t$.

For the model gas $\mu=$ 12.2 µPa s and $\Gamma=$ 10.8 s⁻¹. The amplitudes relative to $U$ are:

| time | Euler | Hilbert, first order | Navier–Stokes |
|---|---|---|---|
| 2 ms | 1 | 0.9785 | 0.9787 |
| 200 ms | 1 | -1.151 | 0.116 |

At the earlier time the two corrected amplitudes differ by less than one part in a thousand. At the later time the truncated Hilbert series has reversed the flow, while the Navier–Stokes profile keeps its sign. The reversal sets in at $t=1/\Gamma=$ 93.0 ms, when the correction has grown as large as the leading term.

Inserting $u_0+u_1$ into the Navier–Stokes equation leaves the residual

$$\partial_t(u_0+u_1)-\frac{\mu}{\rho_0}\partial_x^2(u_0+u_1)=\Gamma u_1 ,$$

which is of second order in Kn. The first two Hilbert orders therefore satisfy the Navier–Stokes equation up to a second-order residual, while each order by itself obeys an Euler-type equation: the nonlinear one for $u_0$, and the linearised one with a known source for $u_1$.